# Bulk magnetic damping from films of two thicknesses

**Problem.** Ferromagnetic resonance gives a Gilbert damping of 0.010 for a 2 nm film and 0.006 for a 6 nm film of the same alloy, grown on the same heavy metal. Assume inverse-thickness scaling. What is the bulk damping, and how far can the value be trusted?

## A tempting solution

The second film is three times thicker, so an interface effect that scales as $1/t$ is three times weaker in it. The thin film has damping 0.010. The interface therefore contributes $0.010/3=0.0033$ in the thick film, and the rest is bulk:

$$
\alpha_0 = 0.006-0.0033=0.0027 .
$$

The result can be tested against its own premise. If the bulk part is 0.0027, the interface part is $0.010-0.0027=0.0073$ at 2 nm and $0.0033$ at 6 nm. Their ratio is 2.2, whereas the scaling demands 3.

The fault is in the division by three. The number 0.010 is the total damping of the thin film and already contains the bulk part, which does not shrink with thickness. Only the excess over bulk may be scaled. The total cannot follow $1/t$ by itself, since $t\alpha$ would then be the same for both films, and it is 0.020 nm for one and 0.036 nm for the other.

## The correct extraction

Let $\alpha_0$ be the bulk damping and $C$ a length that does not depend on thickness. The scaling law is

$$
\alpha(t)=\alpha_0+\frac{C}{t}. \tag{1}
$$

Multiplying (1) by the thickness of each film makes the unknown $C$ appear alone:

$$
t_1\alpha_1=\alpha_0t_1+C,\qquad t_2\alpha_2=\alpha_0t_2+C .
$$

Subtracting the first equation from the second removes $C$:

$$
\alpha_0=\frac{t_2\alpha_2-t_1\alpha_1}{t_2-t_1}
=\frac{0.036-0.020}{6-2}=0.004 . \tag{2}
$$

Subtracting the two forms of (1) themselves removes $\alpha_0$ instead. From $\alpha_1-\alpha_2=C(t_2-t_1)/(t_1t_2)$,

$$
C=\frac{t_1t_2(\alpha_1-\alpha_2)}{t_2-t_1}=\frac{12\times0.004}{4}\ \text{nm}=0.012\ \text{nm}. \tag{3}
$$

The interface parts are 0.006 at 2 nm and 0.002 at 6 nm. Their ratio is 3, and adding 0.004 returns both data.

The tempting solution computed $\alpha_2-\alpha_1t_1/t_2$. Inserting (1), the $C$ terms cancel and $\alpha_0(1-t_1/t_2)$ remains, which is two thirds of the bulk value here.

Two data fix two unknowns, so the perfect fit is no evidence for (1). That law needs a physical reason.

## Why an interface gives $1/t$

Let $\mathbf m$ be the unit vector along the magnetization, $M_s$ its magnitude and $\gamma=g\mu_B/\hbar>0$. A dot denotes a time derivative. The equation of motion is

$$
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}. \tag{4}
$$

A precessing magnet next to a metal emits a spin current. Per unit area it carries away angular momentum at the rate

$$
\mathbf I_s=\frac{\hbar g_{\rm eff}}{4\pi}\,\mathbf m\times\dot{\mathbf m},
$$

where $g_{\rm eff}$ is the effective spin-mixing conductance per area, reduced by any spin that flows back. This standard form is taken as given. The electron's moment is opposite to its spin, so the film holds angular momentum $\mathbf L=-(M_st/\gamma)\,\mathbf m$ per area. The loss $\dot{\mathbf L}=-\mathbf I_s$ then gives

$$
\dot{\mathbf m}\big|_{\rm pump}=\frac{\gamma}{M_st}\mathbf I_s
=\frac{\gamma\hbar g_{\rm eff}}{4\pi M_st}\,\mathbf m\times\dot{\mathbf m}.
$$

This has the form of the damping term in (4). With $\gamma\hbar=g\mu_B$, its coefficient is $C/t$, where

$$
C=\frac{g\mu_B g_{\rm eff}}{4\pi M_s}. \tag{5}
$$

The loss is set by area and the stored angular momentum by volume, hence the factor $1/t$. If both faces emit, their conductances add.

For $M_s=1.0\times10^6$ A/m and $g=2.1$, attributing all of $C$ to this mechanism gives $g_{\rm eff}=4\pi M_sC/(g\mu_B)=7.7\ \text{nm}^{-2}$. As a test, a 2 nm film damped by $C/t$ alone was followed for 3 ns in a field of 0.3 T, starting from a tilt of 1 rad. The emitted angular momentum along the field, divided by that lost by the film, was 1.000000. This checks the algebra leading to (5), not the assumed form of $\mathbf I_s$.

## Why the whole film feels the interface

The torque acts at one surface, yet (1) assigns one damping to the whole film. Exchange makes this possible. Take a field along $z$, also the film normal, and small transverse components combined as $\psi=m_x+im_y$. The field term in (4) gives $i\gamma B\psi$ and the damping term gives $i\alpha\dot\psi$. Exchange adds a field $D\,\partial_z^2\mathbf m$ with $D=2A/M_s$, where $A$ is the exchange stiffness; it contributes $-i\gamma D\psi''$. For $\psi\propto e^{i\Omega\tau}$, with $\tau$ the time,

$$
\left[1-i\alpha_{\rm loc}(z)\right]\Omega\,\psi=\gamma B\,\psi-\gamma D\,\psi'' .
$$

Here $\alpha_{\rm loc}$ is $\alpha_0$ plus a thin surface layer whose integral over $z$ is $C$. Integrate over the film. The slopes vanish at the outer faces, so the exchange term drops out. If $\psi$ is uniform, what remains is $[1-i(\alpha_0+C/t)]\Omega=\gamma B$: the film has the thickness average of the local damping, which is (1).

To see when $\psi$ is uniform, integrate over the surface layer alone. Its outer slope is zero, so $-iC\Omega\psi=\gamma D\psi'$ at its inner edge. The relative change of $\psi$ that this slope would produce across the film is

$$
\frac{|\psi'|\,t}{|\psi|}\approx\frac{C\omega t}{\gamma D}. \tag{6}
$$

At 10 GHz, with $A=15$ pJ/m and $t=6$ nm, this is $8\times10^{-4}$. The slope falls to zero at the other face, so the actual change is half of that, and the precession is nearly uniform. A film cut into 100 slices, with the extra damping in the last slice only, gave 0.010000 and 0.006000 for the two thicknesses.

With $A$ reduced by $10^4$, ratio (6) is about 8 and the most nearly uniform mode of the 6 nm film has damping 0.0041 instead of 0.006. The surface condition now requires a small amplitude at the interface compared with the slope times the thickness. The mode avoids the lossy layer, and (1) fails.

## From linewidth to damping

The data come from absorption lines. Let the film lie in the $xy$ plane with the static field $B$ along $x$ and a weak driving field $h$, in tesla, along $y$. The effective magnetization enters through a field $B_M$ that opposes out-of-plane motion. To first order in the motion, (4) gives

$$
\dot m_y+\alpha\dot m_z=-\gamma(B+B_M)m_z,\qquad
\dot m_z-\alpha\dot m_y=\gamma Bm_y-\gamma h .
$$

Write $\omega_a=\gamma B$, $\omega_b=\gamma(B+B_M)$ and let everything vary as $e^{i\omega\tau}$. The first equation gives $m_z=-i\omega m_y/(\omega_b+i\alpha\omega)$. Inserting this in the second,

$$
m_y=\frac{\gamma h\,(\omega_b+i\alpha\omega)}{(\omega_a+i\alpha\omega)(\omega_b+i\alpha\omega)-\omega^2}.
$$

To first order in $\alpha$ the denominator is $\omega_a\omega_b-\omega^2+i\alpha\omega(\omega_a+\omega_b)$. Its real part vanishes at the resonance field $B_r$ and has the slope $\gamma(\omega_a+\omega_b)$ in $B$. Near resonance the denominator is therefore

$$
(\omega_a+\omega_b)\left[\gamma(B-B_r)+i\alpha\omega\right].
$$

The absorption falls to half its maximum where $\gamma|B-B_r|=\alpha\omega$. Sample inhomogeneity spreads the resonance fields. If the spread is Lorentzian, with a full width $\Delta B_0$ that does not depend on frequency, the widths add and the full width is

$$
\Delta B=\Delta B_0+\frac{2\alpha\omega}{\gamma}. \tag{7}
$$

The common factor $\omega_a+\omega_b$ has cancelled, so at this order the width does not depend on $B_M$, even if surface anisotropy changes it between the films.

With $\gamma/2\pi=29.39$ GHz/T and a frequency of 10 GHz, $\omega/\gamma=0.340$ T. The intrinsic widths are 6.8 mT at 2 nm, 4.1 mT at 6 nm and 2.7 mT for the bulk damping. Half-maximum points of the full linear response, for $B_M=\mu_0M_s$, agree with (7) to the printed 0.001 mT.

If an offset of 1 mT is overlooked and damping is read from the width at this one frequency, the apparent damping rises by $\gamma\Delta B_0/(2\omega)=0.0015$. The same rise in both films leaves $C$ unchanged and passes entirely into $\alpha_0$. Data of 0.010 and 0.006 contaminated in this way would hide a bulk value of 0.0025. Under (7), the slope of width against frequency removes the offset. A Gaussian spread of the same width adds less to the line, and adds unequally in the two films, so the shift given here does not carry over: for a 1 mT Gaussian width the bulk value rises by only about 0.0004 at 10 GHz. The width is then not linear in frequency, and a straight-line slope reads low, giving a bulk value of about 0.0039 from data between 5 and 40 GHz.

## How sharp is the bulk value?

Equation (2) weights the data by $-t_1/(t_2-t_1)$ and $t_2/(t_2-t_1)$. For independent errors of standard deviation $s$ in each damping, the squares add:

$$
s(\alpha_0)=s\,\frac{\sqrt{t_1^2+t_2^2}}{t_2-t_1}
=0.0002\times\frac{\sqrt{40}}{4}=0.0003 .
$$

The weights of both data in (3) have magnitude $t_1t_2/(t_2-t_1)=3$ nm, so $s(C)=3\sqrt2\,s=0.0008$ nm. Both errors diverge as the thicknesses approach each other.

Rounding matters more if the data are known only to the three decimals given. Each may be off by 0.0005. The worst case has opposite deviations and moves $\alpha_0$ by

$$
0.0005\,\frac{t_1+t_2}{t_2-t_1}=0.0010 .
$$

The bulk value then lies between 0.003 and 0.005, even if (1) holds perfectly.

## When the scaling law is incomplete

**Dead layer.** Suppose a thickness $d$ of each film is not magnetic. Replacing $t_i$ by $t_i-d$ in (2) leaves the denominator unchanged and adds $d(\alpha_1-\alpha_2)$ to the numerator. For $d=0.5$ nm the bulk value rises by $0.5\times0.004/4=0.0005$, to 0.0045.

**Another power of thickness.** Scattering of the uniform precession into spin waves by interface roughness can add a term $K/t^2$. Treating it as part of the damping at one frequency, (2) applied to $\alpha_0+C/t+K/t^2$ yields

$$
\alpha_0+\frac{K/t_2-K/t_1}{t_2-t_1}=\alpha_0-\frac{K}{t_1t_2}.
$$

For positive $K$, the two-point value is too low. In the extreme case $C=0$ the same data give $K=0.018\ \text{nm}^2$ and $\alpha_0=0.0055$. A third film can separate the two pure laws if the data are precise enough. At 12 nm they predict 0.0050 and 0.0056, a difference too small for data rounded to three decimals; at 1 nm, 0.016 and 0.024. The thinner film separates them more widely, but a dead layer also affects it more.

**Magnetization that depends on thickness.** By (5), $C\propto1/M_s$ at fixed $g$ and $g_{\rm eff}$. If $M_s$ is 10% lower in the 2 nm film, that film acts in (2) as one of 1.8 nm. With $\alpha_0$ held common to both films, the bulk value becomes $(0.036-0.018)/4.2=0.0043$.

**Losses that grow with thickness.** These are found by comparing powers. For a static field, the cross product of $\mathbf m$ with (4) gives $\mathbf m\times\dot{\mathbf m}=\gamma[\mathbf B-\mathbf m(\mathbf m\cdot\mathbf B)]-\alpha\dot{\mathbf m}$. Its scalar product with $\dot{\mathbf m}$ yields $\gamma\,\mathbf B\cdot\dot{\mathbf m}=\alpha|\dot{\mathbf m}|^2$. The energy density is $-M_s\mathbf m\cdot\mathbf B$, so the dissipated power density is $(\alpha M_s/\gamma)|\dot{\mathbf m}|^2$.

In a conducting film, the in-plane motion $\dot m_y$ induces an electric field of magnitude $\mu_0M_s|\dot m_y|\,|z-t/2|$ if no net current flows. The mean of $(z-t/2)^2$ is $t^2/12$. Equating the Joule heat to the power density above, with conductivity $\sigma_c$ and in-plane motion alone, gives

$$
\alpha_{\rm eddy}=\frac{\gamma\sigma_c\mu_0^2M_st^2}{12}.
$$

Out-of-plane motion would enlarge the denominator of this comparison, so the expression is an upper size for a film without a conducting neighbour. At 150 µΩ cm and 6 nm it is $6\times10^{-7}$. An adjacent heavy metal can carry the return current. If it conducts very well, the electric field in the film grows from zero at the metal to $\mu_0M_s|\dot m_y|\,t$ at the far face, and the mean square distance $t^2/12$ becomes $t^2/3$. Even this fourfold increase is negligible here.

The film also radiates into the waveguide used to measure it. A current $I$ in a strip of width $w$ makes a field $I/(2w)$ just above it. By reciprocity, a film covering a length $l$ of the strip links a flux $\mu_0M_sm_ytl/2$ with the line. The voltage $V=\mu_0M_s\dot m_ytl/2$ drives two loads $Z_0$ in series, which absorb $V^2/(2Z_0)$. Dividing by $(M_s/\gamma)\dot m_y^2\,wlt$,

$$
\alpha_{\rm rad}=\frac{\gamma\mu_0^2M_s\,t\,l}{8Z_0w}.
$$

This is an upper size only for a current spread evenly over the strip, with the phase taken as uniform along it. In a real strip the current crowds at the edges, which can raise the coupling of a film lying within about a micrometre of it, while a larger spacing and the phase change along several millimetres lower it. For 50 Ω, $w=100$ µm and $l=5$ mm it is $2.2\times10^{-4}$ at 6 nm. A term $Rt$ in the data shifts (2) by $R(t_2^2-t_1^2)/(t_2-t_1)=R(t_1+t_2)$, here $2.9\times10^{-4}$. Removing a term of this full size lowers the bulk value to 0.0037; the true correction depends on the waveguide and the mounting.

## Reading the result for a real film

The parameters are rough values for CoFeB beside a heavy metal at room temperature, where a bulk damping of a few thousandths is typical. The inferred $g_{\rm eff}$ of 7.7 nm$^{-2}$ is on the low side for a strong spin absorber such as platinum, for which a few tens per nm² is a rough guide. Real films of this kind often break the assumption that the nominal thickness is all magnetic; half a nanometre of dead layer moves the answer by about 12%.

The answer under law (1) is $\alpha_0=0.004$, uncertain by up to 0.001 if the data are rounded as given. It is the part of the damping that does not depend on thickness in the nanometre range. It should not be read as the measured damping of an arbitrarily thick film, because eddy-current and radiative losses grow with $t$ while the interface part fades. The values used here are collected in the numerical output below.

## Numbers as computed

```
thicknesses: 2.0 and 6.0 nm
damping data: 0.010 and 0.006
thickness times damping: 0.020 and 0.036 nm
bulk damping alpha0: 0.0040
interface coefficient C: 0.0120 nm
interface part C/t: 0.0060 and 0.0020
Ms: 1.00e+06 A/m; g factor: 2.10
gamma/(2 pi): 29.39 GHz/T
g_eff: 7.74 nm^-2 = 7.74e+18 m^-2
pumping run, emitted/lost spin: 1.000000
exchange stiffness A: 15.0 pJ/m
C omega t/(gamma D) at 6 nm: 8.17e-04
sliced-film damping: 0.010000 and 0.006000
sliced 6 nm film, A cut by 1e4: 0.00415
frequency: 10.0 GHz
full linewidth, 2 nm: formula 6.805 mT, numerical 6.805 mT
full linewidth, 6 nm: formula 4.083 mT, numerical 4.083 mT
full linewidth, bulk: formula 2.722 mT, numerical 2.722 mT
ignored width offset: 1.0 mT
  added apparent damping: 0.00147
assumed error of each damping: 0.0002
  error of alpha0: 0.00032; sampled 0.00032
  error of C: 0.00085 nm; sampled 0.00085 nm
rounding +-0.0005: alpha0 0.0030 to 0.0050
dead layer 0.5 nm: alpha0 0.0045
pure 1/t^2 law: alpha0 0.0055, K 0.0180 nm^2
damping at 1 nm: 1/t law 0.01600, 1/t^2 law 0.02350
damping at 12 nm: 1/t law 0.00500, 1/t^2 law 0.00562
thin-film Ms times 0.9: alpha0 0.00429
resistivity: 150 uOhm cm
eddy damping at 6 nm, at most: 5.83e-07
waveguide: 50 Ohm, 100 um wide, 5 mm long
radiative damping at 6 nm, at most: 2.19e-04
  alpha0 after removing it: 0.00371
```
